# Morse constants and well depth of AlH from two band origins: a program that tests the result

```python
"""Morse constants of a diatomic hydride from two vibrational band origins.
Result under test, with nu1 = G(1)-G(0) and nu2 = G(2)-G(0) in cm^-1:
  we = 3 nu1 - nu2,  wexe = (2 nu1 - nu2)/2,
  De = we^2/(4 wexe),  D0 = (4 nu1 - nu2)^2/(8 (2 nu1 - nu2)),
and the propagation of errors in nu1, nu2 into De.
we: harmonic wavenumber; wexe: anharmonicity constant; De: depth from the
minimum; D0: depth from v = 0. Lengths are in angstrom, energies in cm^-1.
The AlH data are simulated from a frozen-core CCSD(T)/cc-pVTZ curve.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, cc

HARTREE_CM = const.physical_constants[
    "hartree-inverse meter relationship"][0] / 100
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
CM_TO_EV = const.h * const.c * 100 / const.e
MASS_AL, MASS_H = 26.981538, 1.007825      # isotope masses in u
mu_u = MASS_AL * MASS_H / (MASS_AL + MASS_H)
mu = mu_u * const.atomic_mass
# hbar^2/(2 mu), expressed in cm^-1 angstrom^2
K = const.hbar / (4 * np.pi * const.c * mu) * 1e18


def extract(nu1, nu2):
    we = 3 * nu1 - nu2
    wexe = (2 * nu1 - nu2) / 2
    De = we**2 / (4 * wexe)
    D0 = (4 * nu1 - nu2)**2 / (8 * (2 * nu1 - nu2))
    return we, wexe, De, D0


def levels(potential, r_min, r_max, points, J=0):
    """Lowest four levels from a sinc-grid Hamiltonian."""
    r, dr = np.linspace(r_min, r_max, points, retstep=True)
    diff = np.subtract.outer(np.arange(points), np.arange(points))
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3,
                       2.0 * (1 - 2 * (np.abs(diff) % 2)) / safe**2)
    H = K / dr**2 * kinetic
    H += np.diag(potential(r) + K * J * (J + 1) / r**2)
    return eigh(H, eigvals_only=True, subset_by_index=[0, 3])


# Test: recover the parameters of a Morse well from its numerical levels.
D_test, a_test, re_test = 25000.0, 1.4, 1.65
E_test = levels(lambda r: D_test * (1 - np.exp(-a_test * (r - re_test)))**2,
                0.6, 4.0, 260)
b1, b2, b3 = E_test[1:] - E_test[0]
we_t, wexe_t, De_t, D0_t = extract(b1, b2)
assert abs(we_t - 2 * a_test * np.sqrt(K * D_test)) < 1e-3
assert abs(wexe_t - K * a_test**2) < 1e-3
assert abs(De_t / D_test - 1) < 1e-5
assert abs(D0_t - (D_test - E_test[0])) < 0.3
assert abs(b3 - 3 * (b2 - b1)) < 1e-3


def molecule_energy(r):
    """Frozen-core CCSD(T) energy of AlH in hartree."""
    mol = gto.M(atom=[["Al", (0, 0, 0)], ["H", (0, 0, float(r))]],
                basis="cc-pvtz", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    solver = cc.CCSD(mf, frozen=5)
    solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
    solver.max_cycle = 100
    solver.kernel()
    assert mf.converged and solver.converged
    return solver.e_tot + solver.ccsd_t()


# Potential curve: interpolate the electronic part, add nuclear repulsion.
R_MIN, R_MAX, NODES = 1.0, 2.8, 14
angles = np.pi * (np.arange(NODES) + 0.5) / NODES
nodes = (R_MIN + R_MAX) / 2 + (R_MAX - R_MIN) / 2 * np.cos(angles)
node_energy = np.array([molecule_energy(r) for r in nodes])
electronic = np.polynomial.Chebyshev.fit(
    nodes, node_energy - 13 * BOHR / nodes, NODES - 1, domain=[R_MIN, R_MAX])


def curve_hartree(r):
    return electronic(r) + 13 * BOHR / r


misfit = max(abs(curve_hartree(r) - molecule_energy(r)) * HARTREE_CM
             for r in (1.53, 2.06))
assert misfit < 0.5
slope = electronic.deriv()
re = brentq(lambda r: slope(r) - 13 * BOHR / r**2, 1.4, 2.0)
E_min = curve_hartree(re)
curvature = (electronic.deriv(2)(re) + 26 * BOHR / re**3) * HARTREE_CM
we_curve = np.sqrt(2 * K * curvature)

# Separated atoms at the same level (H has no correlation energy).
al = scf.UHF(gto.M(atom="Al 0 0 0", basis="cc-pvtz", spin=1, verbose=0))
al.conv_tol = 1e-10
al.max_cycle = 200
al.kernel()
al_cc = cc.UCCSD(al, frozen=5)
al_cc.max_cycle = 100
al_cc.kernel()
hyd = scf.UHF(gto.M(atom="H 0 0 0", basis="cc-pvtz", spin=1, verbose=0))
hyd.kernel()
assert al.converged and al_cc.converged and hyd.converged
E_atoms = al_cc.e_tot + al_cc.ccsd_t() + hyd.e_tot
De_curve = (E_atoms - E_min) * HARTREE_CM


def potential_alh(r):
    return (curve_hartree(r) - E_min) * HARTREE_CM


E0J = levels(potential_alh, R_MIN, R_MAX, 150)
E1J = levels(potential_alh, R_MIN, R_MAX, 150, J=1)
D0_curve = De_curve - E0J[0]
nu1, nu2, nu3 = np.round(E0J[1:] - E0J[0], 2)
assert 4 * nu1 / 3 < nu2 < 2 * nu1
we, wexe, De, D0 = extract(nu1, nu2)
assert abs(De / De_curve - 1) < 0.15    # same size, not equality

# Error propagation for independent errors.
u1, u2 = 0.2, 0.4
s, d = 3 * nu1 - nu2, 2 * nu1 - nu2
g1 = s * (3 * nu1 - 2 * nu2) / d**2
g2 = s * (nu2 - nu1) / (2 * d**2)
step = 0.01
fd1 = (extract(nu1 + step, nu2)[2] - extract(nu1 - step, nu2)[2]) / (2 * step)
fd2 = (extract(nu1, nu2 + step)[2] - extract(nu1, nu2 - step)[2]) / (2 * step)
assert abs(fd1 / g1 - 1) < 1e-4 and abs(fd2 / g2 - 1) < 1e-4
u_De = np.hypot(g1 * u1, g2 * u2)
u_we = np.hypot(3 * u1, u2)
u_wexe = np.hypot(u1, u2 / 2)
cov = 3 * u1**2 + u2**2 / 2
rng = np.random.default_rng(7)
sample = extract(rng.normal(nu1, u1, 400000), rng.normal(nu2, u2, 400000))
mc_De = sample[2].std()
assert abs(mc_De / u_De - 1) < 0.01
assert abs(sample[0].std() / u_we - 1) < 0.01
assert abs(sample[1].std() / u_wexe - 1) < 0.01
assert abs(np.cov(sample[0], sample[1])[0, 1] / cov - 1) < 0.02
h_we, h_x = we / (2 * wexe), -we**2 / (4 * wexe**2)
u_no_cov = np.hypot(h_we * u_we, h_x * u_wexe)
u_with_cov = np.sqrt(u_no_cov**2 + 2 * h_we * h_x * cov)
assert abs(u_with_cov / mc_De - 1) < 0.01

# Shared calibration errors, evaluated by repeating the extraction.
scale, offset = 1e-4, 0.2
shift_scale = extract(nu1 * (1 + scale), nu2 * (1 + scale))[2] - De
shift_offset = extract(nu1 + offset, nu2 + offset)[2] - De
assert abs(shift_scale / (scale * De) - 1) < 1e-6
assert abs(shift_offset / (offset * (g1 + g2)) - 1) < 0.02

# Neglected cubic term, from three bands.
y = (nu3 - 3 * nu2 + 3 * nu1) / 6
we3, wexe3 = we + 23 * y / 4, wexe + 9 * y / 2
matrix = [[(v + 0.5)**p - 0.5**p for p in (1, 2, 3)] for v in (1, 2, 3)]
solution = np.linalg.solve(matrix, [nu1, nu2, nu3])
assert np.allclose(solution, [we3, -wexe3, y], atol=1e-7)
De3 = we3**2 / (4 * wexe3)

# R(0) lines mistaken for band origins.
line1, line2 = E1J[1] - E0J[0], E1J[2] - E0J[0]
De_lines = extract(line1, line2)[2]


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}")


print("AlH, frozen-core CCSD(T)/cc-pVTZ, simulated data")
show("Reduced mass", mu_u, 6, "u")
show("K = hbar/(4 pi c mu)", K, 4, "cm^-1 A^2")
show("Curve: bond length", re, 4, "A")
show("Curve: larger misfit at two off-node points", misfit, 4, "cm^-1")
show("Input nu1", nu1, 2, "cm^-1")
show("Input nu2", nu2, 2, "cm^-1")
show("Input u(nu1)", u1, 1, "cm^-1")
show("Input u(nu2)", u2, 1, "cm^-1")
show("Difference 2 nu1 - nu2", d, 2, "cm^-1")
show("Extracted we", we, 2, "cm^-1")
show("Extracted wexe", wexe, 3, "cm^-1")
show("Extracted Morse a", np.sqrt(wexe / K), 4, "A^-1")
show("Extracted De", De, 0, "cm^-1")
show("Extracted De", De * CM_TO_EV, 3, "eV")
show("Extracted D0", D0, 0, "cm^-1")
show("Extracted D0", D0 * CM_TO_EV, 3, "eV")
show("dDe/dnu1", g1, 1, "(dimensionless)")
show("dDe/dnu2", g2, 1, "(dimensionless)")
show("Part of u(De) from nu1", abs(g1) * u1, 1, "cm^-1")
show("Part of u(De) from nu2", abs(g2) * u2, 1, "cm^-1")
show("u(we)", u_we, 2, "cm^-1")
show("u(wexe)", u_wexe, 3, "cm^-1")
show("u(wexe)/wexe", 100 * u_wexe / wexe, 2, "%")
show("Covariance of we and wexe", cov, 3, "cm^-2")
show("u(De), linear formula", u_De, 0, "cm^-1")
show("u(De), linear formula", u_De * CM_TO_EV, 3, "eV")
show("u(De), random sampling", mc_De, 0, "cm^-1")
show("u(De) if covariance is ignored", u_no_cov, 0, "cm^-1")
show("Common scale error", scale * 1e6, 0, "ppm")
show("De shift from common scale error", shift_scale, 1, "cm^-1")
show("Common offset", offset, 1, "cm^-1")
show("De shift from common offset", shift_offset, 1, "cm^-1")
show("Curve: we from curvature", we_curve, 2, "cm^-1")
show("Curve: De from separated atoms", De_curve, 0, "cm^-1")
show("Curve: De from separated atoms", De_curve * CM_TO_EV, 3, "eV")
show("Curve: D0 from separated atoms", D0_curve, 0, "cm^-1")
show("Morse De minus curve De", De - De_curve, 0, "cm^-1")
show("Morse De minus curve De", (De - De_curve) * CM_TO_EV, 3, "eV")
show("|De difference|/u(De)", abs(De - De_curve) / u_De, 2, "")
show("nu3 of the curve", nu3, 2, "cm^-1")
show("nu3 predicted by Morse", 3 * (nu2 - nu1), 2, "cm^-1")
show("Cubic coefficient y", y, 4, "cm^-1")
show("we with cubic term", we3, 2, "cm^-1")
show("wexe with cubic term", wexe3, 3, "cm^-1")
show("we^2/(4 wexe) with cubic term", De3, 0, "cm^-1")
show("R(0) line of fundamental", line1, 2, "cm^-1")
show("R(0) line of overtone", line2, 2, "cm^-1")
show("De if R(0) lines are used", De_lines, 0, "cm^-1")
show("De error from using R(0) lines", (De_lines - De) * CM_TO_EV, 3, "eV")
print("OK")
```

Printed output:

```
AlH, frozen-core CCSD(T)/cc-pVTZ, simulated data
Reduced mass: 0.971536 u
K = hbar/(4 pi c mu): 17.3515 cm^-1 A^2
Curve: bond length: 1.6566 A
Curve: larger misfit at two off-node points: 0.0175 cm^-1
Input nu1: 1626.67 cm^-1
Input nu2: 3200.24 cm^-1
Input u(nu1): 0.2 cm^-1
Input u(nu2): 0.4 cm^-1
Difference 2 nu1 - nu2: 53.10 cm^-1
Extracted we: 1679.77 cm^-1
Extracted wexe: 26.550 cm^-1
Extracted Morse a: 1.2370 A^-1
Extracted De: 26569 cm^-1
Extracted De: 3.294 eV
Extracted D0: 25736 cm^-1
Extracted D0: 3.191 eV
dDe/dnu1: -905.8 (dimensionless)
dDe/dnu2: 468.7 (dimensionless)
Part of u(De) from nu1: 181.2 cm^-1
Part of u(De) from nu2: 187.5 cm^-1
u(we): 0.72 cm^-1
u(wexe): 0.283 cm^-1
u(wexe)/wexe: 1.07 %
Covariance of we and wexe: 0.200 cm^-2
u(De), linear formula: 261 cm^-1
u(De), linear formula: 0.032 eV
u(De), random sampling: 260 cm^-1
u(De) if covariance is ignored: 284 cm^-1
Common scale error: 100 ppm
De shift from common scale error: 2.7 cm^-1
Common offset: 0.2 cm^-1
De shift from common offset: -87.1 cm^-1
Curve: we from curvature: 1681.08 cm^-1
Curve: De from separated atoms: 25164 cm^-1
Curve: De from separated atoms: 3.120 eV
Curve: D0 from separated atoms: 24329 cm^-1
Morse De minus curve De: 1405 cm^-1
Morse De minus curve De: 0.174 eV
|De difference|/u(De): 5.39 
nu3 of the curve: 4721.91 cm^-1
nu3 predicted by Morse: 4720.71 cm^-1
Cubic coefficient y: 0.2000 cm^-1
we with cubic term: 1680.92 cm^-1
wexe with cubic term: 27.450 cm^-1
we^2/(4 wexe) with cubic term: 25733 cm^-1
R(0) line of fundamental: 1638.79 cm^-1
R(0) line of overtone: 3212.02 cm^-1
De if R(0) lines are used: 22154 cm^-1
De error from using R(0) lines: -0.547 eV
OK
```
